# Velocity correction to electronic friction on an ion in an electron gas: verification in Python

```python
"""
Drag on a heavy ion moving at speed v through a zero-temperature free-electron gas.
Result under test, for a transport cross section sigma independent of relative speed:
    F = m n vF sigma v * (1 + (2/5) x^2 - x^4/35),   x = v/vF <= 1
so the first correction to linear friction is the factor 1 + (2/5) x^2.
n: electron density, vF: Fermi speed, m: electron mass, u: electron-ion relative speed.
Atomic units (hbar = m = e = 1) are used inside; results are printed in eV and nm.
Example: 5 keV proton in a gas with roughly the valence density of silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn


def gauss(a, b, count):
    t, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * t + 0.5 * (a + b), 0.5 * (b - a) * w


def direct_ratio(x, sigma):
    """Drag / linear drag by quadrature over the Fermi sphere; speeds in vF."""
    w, ww = gauss(0, 1, 240)
    mu, wmu = gauss(-1, 1, 240)
    w, mu = w[:, None], mu[None, :]
    u = np.sqrt(x**2 + w**2 - 2 * x * w * mu)
    integrand = 1.5 * w**2 * u * sigma(u) * (x - w * mu)
    return float(ww @ integrand @ wmu) / x


def surface_ratio(x, sigma, count=24):
    """Drag / linear drag from the integral over the Fermi surface."""
    y, wy = gauss(-1, 1, count)
    s = np.sqrt(1 + x**2 + 2 * x * y)
    return float(0.75 * np.sum(wy * (1 - y**2) * s * sigma(s)))


def closed_ratio(x):
    return 1 + 0.4 * x**2 - x**4 / 35


def constant_sigma(u):
    return np.ones_like(u)


# --- Constant cross section: definition against closed forms
for x in (0.1, 0.3, 0.6, 0.9, 1.0):
    assert abs(direct_ratio(x, constant_sigma) - closed_ratio(x)) < 2e-5
x_small = 0.1
direct_coefficient = (direct_ratio(x_small, constant_sigma) - 1) / x_small**2
assert abs(direct_coefficient - 0.4) < 2e-3
x_fast = 1.5
fast_closed = x_fast**2 + 0.4 - 1 / (35 * x_fast**2)
assert abs(x_fast * direct_ratio(x_fast, constant_sigma) - fast_closed) < 1e-6

# --- Power-law cross sections: volume integral, surface integral, coefficient
power_coefficients = {}
for p in (-2, -1, 1):
    def power_sigma(u, p=p):
        return u**float(p)
    volume = direct_ratio(0.45, power_sigma)
    assert abs(volume - surface_ratio(0.45, power_sigma, 60)) < 2e-4
    power_coefficients[p] = (surface_ratio(0.02, power_sigma, 60) - 1) / 0.02**2
    assert abs(power_coefficients[p] - (p + 1) * (p + 4) / 10) < 1e-3


# --- Completely filled shells (u < vF - v) must not matter
def altered_sigma(u):
    return 1 + 5 * np.maximum(0, 1 - (u / 0.6)**2)**4


filled_shell_change = direct_ratio(0.4, altered_sigma) - closed_ratio(0.4)
assert abs(filled_shell_change) < 2e-4

# --- Pauli blocking: occupied initial, empty final states, anisotropic scattering
anisotropy = 0.7
c, wc = gauss(-1, 1, 12)
transport = np.sum(wc * (1 - c) * (1 + anisotropy * c) / 2)
for edge in (-0.6, 0.1, 0.7):
    mi, wi = gauss(-1, edge, 12)
    mf, wf = gauss(edge, 1, 12)
    kernel = (mi[:, None] - mf) * (1 + anisotropy * mi[:, None] * mf) / 2
    blocked = wi @ kernel @ wf
    assert abs(blocked - transport * np.sum(wi * mi)) < 1e-12


# --- Phase shifts of the screened charge -Z exp(-alpha r)/r
def phase_shifts(k, charge, alpha, lmax=12, r_end=25.0):
    k = np.atleast_1d(k).astype(float)[None, :]
    l = np.arange(lmax + 1)[:, None]
    shape = (lmax + 1, k.shape[1])

    def rhs(r, state):
        g, dg = state.reshape((2,) + shape)
        attraction = 2 * charge * np.exp(-alpha * r) / r
        ddg = -2 * (l + 1) / r * dg - (k**2 + attraction) * g
        return np.concatenate([dg.ravel(), ddg.ravel()])

    r0 = 1e-4
    slope = -charge / (l + 1) * np.ones(shape)
    start = np.concatenate([(1 + slope * r0).ravel(), slope.ravel()])
    sol = solve_ivp(rhs, (r0, r_end), start, method="DOP853",
                    rtol=1e-9, atol=1e-15, t_eval=[r_end])
    assert sol.success
    g, dg = sol.y[:, -1].reshape((2,) + shape)
    dradial = dg + l * g / r_end
    z = k * r_end
    top = k * spherical_jn(l, z, derivative=True) * g - dradial * spherical_jn(l, z)
    low = k * spherical_yn(l, z, derivative=True) * g - dradial * spherical_yn(l, z)
    delta = np.arctan(top / low)
    delta[0] = np.mod(delta[0], np.pi)
    return delta


def transport_section(k, alpha):
    d = phase_shifts(k, 1.0, alpha)
    l = np.arange(d.shape[0] - 1)[:, None]
    total = np.sum((l + 1) * np.sin(d[:-1] - d[1:])**2, axis=0)
    return 4 * np.pi / np.atleast_1d(k)**2 * total


def friedel_charge(k, alpha):
    d = phase_shifts(k, 1.0, alpha)
    l = np.arange(d.shape[0])[:, None]
    return 2 / np.pi * np.sum((2 * l + 1) * d, axis=0)


def static_screening(k_fermi):
    return brentq(lambda a: friedel_charge(k_fermi, a)[0] - 1, 0.6, 3.0, xtol=1e-7)


# Weak potential: first-order perturbation theory
weak = phase_shifts(0.9, 0.01, 1.1)[:, 0]
for l in range(4):
    born = quad(lambda r: 2 * 0.9 * 0.01 * r * np.exp(-1.1 * r)
                * spherical_jn(l, 0.9 * r)**2, 0, 30, limit=200)[0]
    assert abs(weak[l] / born - 1) < 0.03

# --- Example inputs and conversions
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
proton_mass = const.physical_constants["proton-electron mass ratio"][0]
stopping_unit = hartree_eV / bohr_nm
speed_unit = const.physical_constants["atomic unit of velocity"][0]
density_nm3 = 200.0
energy_eV = 5000.0
temperature = 300.0
gap_eV = 1.1

n = density_nm3 * bohr_nm**3
vF = (3 * np.pi**2 * n)**(1 / 3)
fermi_eV = 0.5 * vF**2 * hartree_eV
v = np.sqrt(2 * energy_eV / hartree_eV / proton_mass)
x = v / vF
assert x < 1

alpha = static_screening(vF)
sigma_F = transport_section(vF, alpha)[0]
# Full-strength check of the s-wave phase by the first-order phase equation
phase_run = solve_ivp(lambda r, d: 2 * np.exp(-alpha * r) / (r * vF)
                      * np.sin(vF * r + d)**2, (1e-6, 25), [0.0],
                      method="DOP853", rtol=1e-10, atol=1e-12)
s_wave = phase_shifts(vF, 1.0, alpha)[0, 0]
assert abs(phase_run.y[0, -1] - s_wave) < 1e-5

linear = n * vF * v * sigma_F * stopping_unit
first_corrected = linear * (1 + 0.4 * x**2)
full_constant = linear * closed_ratio(x)
direct_constant = linear * direct_ratio(x, constant_sigma)
assert abs(direct_constant / full_constant - 1) < 2e-5


# --- Speed dependence of sigma in the same static potential
def example_sigma(s):
    return transport_section(vF * s, alpha) / sigma_F


h = 0.02
minus, centre, plus = example_sigma(np.array([1 - h, 1.0, 1 + h]))
slope1 = (plus - minus) / (2 * h)
slope2 = (plus - 2 * centre + minus) / h**2
general_coefficient = 0.4 + 0.6 * slope1 + 0.1 * slope2
small_speed = (surface_ratio(0.05, example_sigma) - 1) / 0.05**2
assert abs(small_speed - general_coefficient) < 0.01
varying_ratio = surface_ratio(x, example_sigma)

# --- Screening readjusted for the shifted Fermi sphere
y, wy = gauss(-1, 1, 24)
s_nodes = np.sqrt(1 + x**2 + 2 * x * y)
occupation_weight = wy * (1 + x * y) / (2 * s_nodes**3)
# If the phase sum were u^5, the mean over the shifted sphere is (5/3)<u^2>
wr, wwr = gauss(0, 1, 20)
mean_u2 = np.sum(wwr * 3 * wr**2 * (wr**2 + x**2))
assert abs(np.sum(occupation_weight) - 1) < 1e-7
assert abs(np.sum(occupation_weight * s_nodes**5) - 5 / 3 * mean_u2) < 1e-7
alpha_moving = brentq(lambda a: np.sum(occupation_weight
                      * friedel_charge(vF * s_nodes, a)) - 1, 0.6, 3.0, xtol=1e-6)
moving_ratio = surface_ratio(
    x, lambda s: transport_section(vF * s, alpha_moving) / sigma_F)

# --- Half density
vF_half = (3 * np.pi**2 * n / 2)**(1 / 3)
sigma_half = transport_section(vF_half, static_screening(vF_half))[0]
linear_half = n / 2 * vF_half * v * sigma_half * stopping_unit

# --- Temperature: linear friction is (4/3) n sigma <w>
speeds = np.linspace(0, 2, 20001)
t_test = 0.03


def moment(power, mu):
    return np.trapezoid(speeds**power * expit((mu - speeds**2) / t_test), speeds) \
        if hasattr(np, "trapezoid") else \
        np.trapz(speeds**power * expit((mu - speeds**2) / t_test), speeds)


mu_test = brentq(lambda mu: moment(2, mu) - 1 / 3, 0.8, 1.2)
warm_ratio = 4 / 3 * moment(3, mu_test) / moment(2, mu_test)
assert abs(warm_ratio - (1 + np.pi**2 * t_test**2 / 6)) < 1e-4
kT_eV = const.k * temperature / const.e
thermal_change = np.pi**2 / 6 * (kT_eV / fermi_eV)**2

# --- Largest energy given to one electron, and the gap
max_transfer = 2 * v * (v + vF)
angles = np.linspace(0, np.pi, 181)
ux, uy = vF * np.cos(angles) - v, vF * np.sin(angles)
u_abs = np.hypot(ux, uy)[:, None]
gain = 0.5 * ((u_abs * np.cos(angles) + v)**2 + (u_abs * np.sin(angles))**2 - vF**2)
assert abs(gain.max() / max_transfer - 1) < 1e-10
v_gap = 0.5 * (-vF + np.sqrt(vF**2 + 2 * gap_eV / hartree_eV))
gap_energy = 0.5 * proton_mass * v_gap**2 * hartree_eV

# --- Nuclear stopping: Coulomb collisions up to a Thomas-Fermi radius
Z_si = 14
mass_si = 28.0855 * const.atomic_mass / const.m_e
reduced = proton_mass * mass_si / (proton_mass + mass_si)
b0 = Z_si / (reduced * v**2)
cutoff = 0.5 * (3 * np.pi / 4)**(2 / 3) / Z_si**(1 / 3)
nuclear_section = 2 * np.pi * Z_si**2 / (mass_si * v**2) * np.log(1 + (cutoff / b0)**2)
T_max = 2 * reduced**2 * v**2 / mass_si
nuclear_quad = quad(lambda b: 2 * np.pi * b * T_max
                    * np.sin(np.arctan2(b0, b))**2, 0, cutoff)[0]
assert abs(nuclear_quad / nuclear_section - 1) < 1e-7
nuclear = n / 4 * nuclear_section * stopping_unit

print("IDEAL GAS, CONSTANT CROSS SECTION")
print(f"x^2 coefficient, direct integral at x=0.1: {direct_coefficient:.4f}")
for xx in (0.3, 0.6, 1.0):
    print(f"x={xx:.1f}: direct {direct_ratio(xx, constant_sigma):.5f}, "
          f"closed {closed_ratio(xx):.5f}, 1+0.4x^2 {1 + 0.4 * xx**2:.5f}")
for p, value in power_coefficients.items():
    print(f"x^2 coefficient for sigma ~ u^{p}: {value:.4f}")
print(f"change from altering filled shells, x=0.4: {filled_shell_change:.1e}")
print("EXAMPLE: PROTON, ROUGH SILICON VALENCE DENSITY")
print(f"electron density (input): {density_nm3:.0f} nm^-3")
print(f"proton energy (input): {energy_eV:.0f} eV")
print(f"Fermi energy: {fermi_eV:.2f} eV")
print(f"Fermi speed: {vF * speed_unit:.4e} m/s")
print(f"proton speed: {v * speed_unit:.4e} m/s")
print(f"x = v/vF: {x:.4f}")
print(f"static screening length: {bohr_nm / alpha:.5f} nm")
print(f"s-wave phase shift at vF: {s_wave:.4f} rad")
print(f"transport cross section at vF: {sigma_F * bohr_nm**2:.5f} nm^2")
print(f"linear stopping: {linear:.2f} eV/nm")
print(f"first correction 0.4x^2: {100 * 0.4 * x**2:.2f} %")
print(f"next term -x^4/35: {-100 * x**4 / 35:.3f} %")
print(f"stopping with first correction: {first_corrected:.2f} eV/nm")
print(f"stopping, full constant-sigma result: {full_constant:.2f} eV/nm")
print("NEGLECTED EFFECTS")
print(f"s1 = vF sigma'/sigma: {slope1:.3f}")
print(f"s2 = vF^2 sigma''/sigma: {slope2:.3f}")
print(f"x^2 coefficient with varying sigma: {general_coefficient:.3f}")
print(f"varying sigma, drag/linear drag: {varying_ratio:.4f}")
print(f"varying sigma, stopping: {linear * varying_ratio:.2f} eV/nm")
print(f"moving-ion screening length: {bohr_nm / alpha_moving:.5f} nm")
print(f"with moving screening, drag/linear drag: {moving_ratio:.4f}")
print(f"with moving screening, stopping: {linear * moving_ratio:.2f} eV/nm")
print(f"linear stopping at half density: {linear_half:.2f} eV/nm")
print(f"temperature (input): {temperature:.0f} K")
print(f"relative thermal change of linear drag: {thermal_change:.1e}")
print(f"largest energy transfer to an electron: {max_transfer * hartree_eV:.1f} eV")
print(f"rough silicon gap (input): {gap_eV:.1f} eV")
print(f"proton energy where largest transfer = gap: {gap_energy:.1f} eV")
print(f"nuclear cutoff radius: {cutoff * bohr_nm:.4f} nm")
print(f"nuclear stopping estimate: {nuclear:.2f} eV/nm")
print(f"electron/proton mass ratio: {1 / proton_mass:.2e}")
print("verified")
```

Running it gives:

```
IDEAL GAS, CONSTANT CROSS SECTION
x^2 coefficient, direct integral at x=0.1: 0.3997
x=0.3: direct 1.03577, closed 1.03577, 1+0.4x^2 1.03600
x=0.6: direct 1.14030, closed 1.14030, 1+0.4x^2 1.14400
x=1.0: direct 1.37143, closed 1.37143, 1+0.4x^2 1.40000
x^2 coefficient for sigma ~ u^-2: -0.2000
x^2 coefficient for sigma ~ u^-1: -0.0000
x^2 coefficient for sigma ~ u^1: 1.0000
change from altering filled shells, x=0.4: -3.5e-13
EXAMPLE: PROTON, ROUGH SILICON VALENCE DENSITY
electron density (input): 200 nm^-3
proton energy (input): 5000 eV
Fermi energy: 12.47 eV
Fermi speed: 2.0945e+06 m/s
proton speed: 9.7872e+05 m/s
x = v/vF: 0.4673
static screening length: 0.04221 nm
s-wave phase shift at vF: 0.9199 rad
transport cross section at vF: 0.01995 nm^2
linear stopping: 46.49 eV/nm
first correction 0.4x^2: 8.73 %
next term -x^4/35: -0.136 %
stopping with first correction: 50.56 eV/nm
stopping, full constant-sigma result: 50.49 eV/nm
NEGLECTED EFFECTS
s1 = vF sigma'/sigma: -2.831
s2 = vF^2 sigma''/sigma: 10.067
x^2 coefficient with varying sigma: -0.292
varying sigma, drag/linear drag: 0.9352
varying sigma, stopping: 43.48 eV/nm
moving-ion screening length: 0.04280 nm
with moving screening, drag/linear drag: 0.9517
with moving screening, stopping: 44.25 eV/nm
linear stopping at half density: 37.92 eV/nm
temperature (input): 300 K
relative thermal change of linear drag: 7.1e-06
largest energy transfer to an electron: 34.2 eV
rough silicon gap (input): 1.1 eV
proton energy where largest transfer = gap: 10.7 eV
nuclear cutoff radius: 0.0194 nm
nuclear stopping estimate: 2.05 eV/nm
electron/proton mass ratio: 5.45e-04
verified
```
